\section*{Solution: Fermi level and compensation from the thermopower of boron-doped diamond}

\textbf{Question.} A model of B-doped diamond has $N_A$ acceptors per volume at the level $E_A$ and $N_D=KN_A$ ionised donors, with $0<K<1$. Find the diffusion thermopower $S$ in freeze-out, recover $E_A$ and $K$ from its values at 320 K and 400 K, and compare with the result that keeps the band holes in the charge balance.

\textbf{Premises.} $E_A$ and the Fermi level $E_F$ are measured upward from the valence-band edge, the hole energy $\varepsilon\ge 0$ downward from it. The charge $e$ is positive, and $S$ is positive for holes. The holes are non-degenerate and carry all the current. They occupy parabolic bands with a common edge and a relaxation time $\tau\propto\varepsilon^{s}$, with the same $s>-5/2$ in each band. The phonons stay in equilibrium, so there is no drag. $E_A$ and $K$ do not depend on $T$.

The assumed model parameters are $E_A=$ 0.37 eV, $K=$ 0.1, acceptor degeneracy $g=$ 4 and $s=$ −0.5.

\subsection*{(a) One acceptor site fixes the Fermi level [3 marks]}

The smallest model is a single site with $g$ neutral states and one ionised state. The ionised state holds one more electron, at energy $E_A$. Its grand-canonical probability is
\begin{equation}
f=\frac{1}{1+g\exp[(E_A-E_F)/kT]}.
\label{site}
\end{equation}
Charge neutrality reads $p+N_D=fN_A$, where $p$ is the density of band holes. Freeze-out is the limit $p/N_A\to0$ at fixed $K$, so $f=K$ and
\begin{equation}
\frac{E_F}{kT}=\frac{E_A}{kT}-\ln\frac{1-K}{gK}.
\label{fermi}
\end{equation}
This gives $E_F=$ 0.348 eV at 320 K and 0.342 eV at 400 K. At the higher temperature $\exp(-E_F/kT)$ is 4.9 × 10⁻⁵, consistent with non-degenerate holes.

\subsection*{(b) Thermopower [3 marks]}

A hole carries the energy $\varepsilon+E_F$ relative to the Fermi level. Its weight in the current is the product of density of states, squared velocity, relaxation time and Boltzmann factor, which is proportional to $\varepsilon^{s+3/2}\exp(-\varepsilon/kT)$. The Peltier coefficient is the mean energy carried per charge, and the Kelvin relation $S=\Pi/T$ gives, with $x=\varepsilon/kT$,
\begin{equation}
\frac{eS}{k}=\frac{E_F}{kT}+\frac{\int_0^\infty x^{s+5/2}e^{-x}\,dx}{\int_0^\infty x^{s+3/2}e^{-x}\,dx}
=\frac{E_F}{kT}+s+\frac52 .
\label{seebeck}
\end{equation}
Inserting \eqref{fermi},
\begin{equation}
\frac{eS}{k}=\frac{E_A}{kT}+s+\frac52-\ln\frac{1-K}{gK}.
\label{result}
\end{equation}
The model values are $S_1=$ 1.25872 mV/K at $T_1=$ 320 K and $S_2=$ 1.02747 mV/K at $T_2=$ 400 K.

\subsection*{(c) Recovering the level and the compensation [3 marks]}

By \eqref{result}, $eS/k$ is linear in $1/T$ with slope $E_A/k$ and intercept $b$. Two readings give
\begin{equation}
E_A=\frac{e(S_1-S_2)}{1/T_1-1/T_2},\qquad
b=\frac{e}{k}\,\frac{S_2T_2-S_1T_1}{T_2-T_1},
\label{line}
\end{equation}
\begin{equation}
K=\frac{1}{1+g\exp(s+5/2-b)}.
\label{comp}
\end{equation}
The values from (b) give $b=$ 1.19, and return $E_A=$ 0.370 eV and $K=$ 0.100.

Neither a band mass nor a Hall factor enters, but $s$ and $g$ must be known. At fixed $b$, raising $s$ by 1 divides $K/(1-K)$ by Euler's number; the same readings would then give $K=$ 0.0393.

\subsection*{(d) Comparison with the general statement [3 marks]}

For non-degenerate holes $p=N_v\exp(-E_F/kT)$, where $N_v=2(m^*kT/2\pi\hbar^2)^{3/2}$ and $m^*$ is the density-of-states mass. Equation \eqref{seebeck} becomes
\begin{equation}
\frac{eS}{k}=s+\frac52+\ln\frac{N_v}{p}.
\label{general}
\end{equation}
Keeping $y=p/N_A$ in the charge balance sets $f=K+y$ in \eqref{site}. Hence
\begin{equation}
\frac{y(K+y)}{1-K-y}=a,\qquad a=\frac{N_v}{gN_A}\exp\left(-\frac{E_A}{kT}\right),
\end{equation}
whose positive root is
\begin{equation}
y=\frac{2a(1-K)}{K+a+\sqrt{(K+a)^2+4a(1-K)}} .
\label{root}
\end{equation}
Thus \eqref{general} is \eqref{result} with $K$ replaced by $K+y$. As $a\to0$, $y\to0$ and the two agree; the mass, which enters through $a$, drops out.

For assumed values $N_A=$ 10¹⁸ cm$^{-3}$ and $m^*=$ 0.8 electron masses:

\begin{center}
\begin{tabular}{cccc}
\hline
$T$ (K) & $y/K$ (\%) & $S$ from \eqref{result} (mV/K) & $S$ from \eqref{general} (mV/K)\\
\hline
320 & 0.0662 & 1.25872 & 1.25878\\
400 & 1.34 & 1.02747 & 1.02874\\
\hline
\end{tabular}
\end{center}

Applying \eqref{line} and \eqref{comp} to the last column gives $E_A=$ 0.3681 eV and $K=$ 0.1066. In this model the band holes therefore lower the fitted level and raise the fitted compensation.